# Shankland-Koelling-Wood band interpolation and velocity ringing at crossings: test program

```python
"""
Shankland-Koelling-Wood (SKW) interpolation of a band and its velocity ringing.
Result under test: with more star functions than data points, the exact-fit
expansion of least roughness sum_m rho_m |c_m|^2 follows from one linear system;
at a crossing of energy-sorted bands its velocity rings with a height that does
not shrink with the mesh, and node errors follow the quintic-spline law
A z1^j + B z2^j (in units of half the velocity jump).
Symbols: x = k a/2 along Gamma-X of an fcc crystal, h = mesh step in x,
N = mesh points per period 2 pi of x, V = coupling of the two bands (eV),
rho = roughness weight, c = star coefficients, slope = dE/dx in eV.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.interpolate import make_interp_spline
from scipy.linalg import null_space

A_NM = 0.36                       # lattice constant, rough copper regime
T_S, E_D, T_D = 0.75, -3.2, -0.05  # eV: s hopping, d level, d hopping
V_SO, V_SD = 0.05, 1.0            # eV: rough spin-orbit and s-d couplings
XC = np.pi / 2                    # crossing point on the line
JUMP = 8 * (T_S - T_D)            # slope jump at the crossing, eV
HBAR_EV = const.hbar / const.e
TO_CM_S = A_NM * 1e-7 / 2 / HBAR_EV   # slope in eV -> velocity in cm/s


def rho(r2):
    """Roughness weight; r2 = (R/Rmin)^2."""
    return (1 - 0.75 * r2) ** 2 + 0.75 * r2 ** 3


def skw(stars_at_points, weight, energy):
    """General SKW solution; column 0 is the constant star, not penalized."""
    last = stars_at_points[-1, 1:]
    diff = stars_at_points[:-1, 1:] - last
    lam = np.linalg.solve((diff / weight) @ diff.T, energy[:-1] - energy[-1])
    c = (diff.T @ lam) / weight
    return np.concatenate([[energy[-1] - last @ c], c])


def skw_uniform(energy, ratio=5):
    """Closed form on a uniform 1D mesh: each alias class shares its weight."""
    n = len(energy)
    rmax = (ratio * n) // 2
    r = np.arange(-rmax, rmax + 1)
    cls = r % n
    w = 1 / rho(r.astype(float) ** 2)
    w[cls == 0] = 0.0
    w[r == 0] = 1.0
    c = (np.fft.fft(energy).real / n)[cls] * w
    c = c / np.bincount(cls, weights=w, minlength=n)[cls]
    out = 2 * c[rmax:]
    out[0] /= 2
    return out


def value(c, x):
    return np.cos(np.outer(x, np.arange(len(c)))) @ c


def slope(c, x):
    m = np.arange(len(c))
    return -np.sin(np.outer(x, m)) @ (m * c)


def lower_from_f(f, v=0.0):
    """Lower band from the fcc nearest-neighbour sum f."""
    es, ed = -4 * T_S * f, E_D - 4 * T_D * f
    return (es + ed) / 2 - np.sqrt((es - ed) ** 2 / 4 + v ** 2)


def lower(x, v=0.0):
    return lower_from_f(1 + 2 * np.cos(x), v)


def lower_slope(x, v=0.0):
    f, df = 1 + 2 * np.cos(x), -2 * np.sin(x)
    half = (-4 * T_S * f - E_D + 4 * T_D * f) / 2
    dhalf = -2 * (T_S - T_D) * df
    return -2 * (T_S + T_D) * df - half * dhalf / np.sqrt(half ** 2 + v ** 2)


def mesh(n):
    return 2 * np.pi * np.arange(n) / n


def ringing(n, v=0.0):
    """Lobe on the d side / jump, largest slope error / jump, energy error (eV)."""
    c = skw_uniform(lower(mesh(n), v))
    u = np.linspace(1e-6, 8, 800) * 2 * np.pi / n
    right = slope(c, XC + u) - lower_slope(XC + u, v)
    left = slope(c, XC - u) - lower_slope(XC - u, v)
    e_err = np.max(np.abs(value(c, XC + u) - lower(XC + u, v)))
    worst = max(np.max(np.abs(right)), np.max(np.abs(left)))
    return np.max(-right) / JUMP, worst / JUMP, e_err


# True slopes agree with finite differences, with and without coupling.
xt = np.array([0.4, 1.3, 2.0, 2.9])
for v in (0.0, V_SO, V_SD):
    fd = (lower(xt + 1e-5, v) - lower(xt - 1e-5, v)) / 2e-5
    assert np.allclose(fd, lower_slope(xt, v), atol=1e-6)

# General linear system against the alias closed form.
n_small = 32
xi = mesh(n_small)[:n_small // 2 + 1]
m_small = np.arange(5 * n_small // 2 + 1)
c_gen = skw(np.cos(np.outer(xi, m_small)), rho(m_small[1:] ** 2.0), lower(xi))
c_uni = skw_uniform(lower(mesh(n_small)))
assert np.allclose(c_gen, c_uni, atol=1e-7)
assert np.allclose(value(c_gen, xi), lower(xi), atol=1e-7)

# Smooth band: velocity error falls as the fifth power of the mesh step.
xs = np.linspace(0, np.pi, 3001)
smooth = []
for n in (16, 32):
    c = skw_uniform(-4 * T_S * (1 + 2 * np.cos(mesh(n))))
    smooth.append(np.max(np.abs(slope(c, xs) - 8 * T_S * np.sin(xs))))
order = np.log2(smooth[0] / smooth[1])
assert abs(order - 5) < 0.2

# Kink on a node: analytic law for the slope errors at the nodes.
s1, s2 = -13 + np.sqrt(105), -13 - np.sqrt(105)
z1, z2 = [(s + np.sqrt(s * s - 4)) / 2 for s in (s1, s2)]
amp1 = (8 + s2) / (s1 - s2)
amp2 = -1 - amp1
j = np.arange(1, 7)
law = amp1 * z1 ** j + amp2 * z2 ** j
N_FINE = 512
h_fine = 2 * np.pi / N_FINE
c_fine = skw_uniform(lower(mesh(N_FINE)))
xj = XC + j * h_fine
node_err = (lower_slope(xj) - slope(c_fine, xj)) / (JUMP / 2)
assert np.allclose(node_err, law, atol=2e-3)
decay = node_err[4] / node_err[3]
assert abs(decay - z1) < 0.03


def spline_lobe(theta):
    """Lobe / jump of a cardinal quintic spline through |x - theta|."""
    t = np.arange(-40, 41).astype(float)
    sp = make_interp_spline(t, np.abs(t - theta), k=5).derivative()
    return np.max(sp(theta + np.linspace(1e-6, 8, 800)) - 1) / 2


# Kink at other places in a mesh interval, against the spline.
offset = {}
for n, theta in ((512, 0.0), (513, 0.25), (514, 0.5), (515, 0.75)):
    lobe, worst, _ = ringing(n)
    offset[theta] = (lobe, spline_lobe(theta))
    assert abs(lobe - offset[theta][1]) < 5e-3
    assert worst > 0.499          # a continuous velocity misses half the jump

# Mesh doubling, crossing on a node: energy error halves, ringing height stays.
table = {n: ringing(n) for n in (64, 128, 256, 512)}
lobes = np.array([table[n][0] for n in table])
assert np.ptp(lobes) < 5e-3 and lobes.min() > 0.1
assert abs(table[128][2] / table[256][2] - 2) < 0.05

# Crossing on a node: mean square slope is too large, to first order in h.
# Off a node the error can be negative and larger, also of first order in h.
x_mid = (np.arange(4000) + 0.5) * 2 * np.pi / 4000
ms_true = np.mean(lower_slope(x_mid) ** 2)
ms_err = {}
for n in (128, 256):
    c = skw_uniform(lower(mesh(n)))
    ms_err[n] = np.sum((np.arange(len(c)) * c) ** 2) / 2 / ms_true - 1
assert ms_err[256] > 0 and abs(ms_err[128] / ms_err[256] - 2) < 0.05

# Tail of the ringing: as many stars as points, against five times as many.
x_far = XC + np.linspace(8, 20, 600) * h_fine
far = {}
for ratio in (1, 5):
    c = skw_uniform(lower(mesh(N_FINE)), ratio)
    far[ratio] = np.max(np.abs(slope(c, x_far) - lower_slope(x_far))) / JUMP
assert far[1] > 10 * far[5]

# Avoided crossing: the error goes once the mesh resolves the rounded kink.
avoided = {n: ringing(n, V_SO)[1] for n in (64, 256, 1024, 4096)}
assert avoided[64] > 0.1 and avoided[4096] < 1e-3
hybrid_64 = ringing(64, V_SD)[1]
assert hybrid_64 < avoided[64]


# Three dimensions: fcc crystal with the full cubic group.
def fcc_points(n):
    """Irreducible mesh points as integers p, with k a/2 = pi p/n."""
    found = set()
    for p in itertools.combinations_with_replacement(range(n + 1), 3):
        if len({i % 2 for i in p}) == 1:
            found.add(min(p, tuple(sorted(n - i for i in p))))
    return np.array(sorted(found))


def fcc_stars(count, size=48):
    """Shortest stars, whole shells; vectors are (a/2)(n1, n2, n3)."""
    s = [v for v in itertools.combinations_with_replacement(range(size), 3)
         if sum(v) % 2 == 0]
    s = np.array(sorted(s, key=lambda v: sum(i * i for i in v)))
    length2 = np.sum(s ** 2, axis=1)
    return s[length2 <= length2[count - 1]]


def star_matrix(k, stars):
    total = 0
    for p in itertools.permutations(range(3)):
        total = total + np.prod(
            [np.cos(np.outer(k[:, i], stars[:, p[i]])) for i in range(3)], axis=0)
    return total / 6


def neighbour_sum(k):
    cx, cy, cz = np.cos(k).T
    return cx * cy + cy * cz + cz * cx


def star_size(s):
    return len(set(itertools.permutations(s))) * 2 ** np.count_nonzero(s)


def line_slope(c, stars, x):
    total = 0
    for i in range(3):
        total = total - np.sin(np.outer(x, stars[:, i])) @ (stars[:, i] * c)
    return total / 3


# Star function against the explicit sum over 48 operations.
k_test = np.array([[0.3, 1.1, -0.7]])
explicit = np.mean([np.exp(1j * k_test[0] @ (np.array(p) * np.array(sg)))
                    for p in itertools.permutations((1, 2, 3))
                    for sg in itertools.product((1, -1), repeat=3)])
assert abs(explicit - star_matrix(k_test, np.array([[1, 2, 3]]))[0, 0]) < 1e-12

# Least roughness, found independently in the null space of the constraints.
pts = fcc_points(4)
st = fcc_stars(5 * len(pts))
k4 = np.pi * pts / 4
S4 = star_matrix(k4, st)
e4 = lower_from_f(neighbour_sum(k4))
w4 = rho(np.sum(st[1:] ** 2, axis=1) / 2)
c4 = skw(S4, w4, e4)
W = np.diag(np.concatenate([[0.0], w4]))
part = np.linalg.lstsq(S4, e4, rcond=None)[0]
Z = null_space(S4)
c_null = part - Z @ np.linalg.solve(Z.T @ W @ Z, Z.T @ W @ part)
assert np.allclose(c4, c_null, atol=1e-7)

# Full three-dimensional fits, two star weightings: ringing and s-band error
# on the part of Gamma-X between the crossing and X, crossing on a mesh point.
x_line = np.linspace(XC + 1e-6, np.pi, 1500)
res3d = []
for n in (12, 24):
    pts = fcc_points(n)
    st = fcc_stars(5 * len(pts))
    k3 = np.pi * pts / n
    S3 = star_matrix(k3, st)
    f3 = neighbour_sum(k3)
    w3 = rho(np.sum(st[1:] ** 2, axis=1) / 2)
    sizes = np.array([star_size(tuple(s)) for s in st[1:]])
    pair = []
    for weight in (w3, w3 / sizes):
        c3 = skw(S3, weight, lower_from_f(f3))
        assert np.allclose(S3 @ c3, lower_from_f(f3), atol=1e-6)
        gap = lower_slope(x_line) - line_slope(c3, st, x_line)
        pair.append(np.max(gap) / JUMP)
    c3 = skw(S3, w3, -4 * T_S * f3)
    s_err = np.max(np.abs(line_slope(c3, st, x_line)
                          - 8 * T_S * np.sin(x_line))) / JUMP
    assert min(pair) > 0.05 and s_err < 1e-2
    res3d.append((n, len(pts), len(st), pair[0], pair[1], s_err))

# Worked numbers on the line.
x_near = XC + np.linspace(1e-6, 8, 1600) * h_fine
v_line = slope(c_fine, x_near) * TO_CM_S
i_min = np.argmin(v_line)
v_there = lower_slope(x_near[i_min:i_min + 1])[0] * TO_CM_S
kt = const.k * 300 / const.e
e_cross = lower(np.array([XC]))[0]
thetas = np.linspace(0, 0.95, 20)
scan = np.array([spline_lobe(t) for t in thetas])

print(f"lattice constant {A_NM} nm; s hopping {T_S} eV; d hopping {T_D} eV")
print(f"d level {E_D} eV; crossing energy {e_cross:.3f} eV")
print(f"slope jump dE/dx {JUMP:.3f} eV; hbar*dv {JUMP*A_NM/2:.4f} eV nm")
print(f"velocity jump {JUMP*TO_CM_S:.4e} cm/s")
print(f"smooth band: slope error N=16 {smooth[0]:.3e} eV, N=32 {smooth[1]:.3e} eV")
print(f"smooth band: measured order {order:.3f}")
print(f"spline roots z1 {z1:.5f}, z2 {z2:.5f}; A {amp1:.5f}, B {amp2:.5f}")
for a, b, d in zip(j[:5], node_err, law):
    print(f"node {a}: error/half jump SKW {b:.5f}, law {d:.5f}")
print(f"measured ratio of node errors 5 and 4: {decay:.4f}")
for t, (a, b) in offset.items():
    print(f"kink offset {t} h: lobe/jump SKW {a:.4f}, spline {b:.4f}")
print(f"lobe/jump over offsets: min {scan.min():.4f} at {thetas[scan.argmin()]:.2f} h,"
      f" max {scan.max():.4f} at {thetas[scan.argmax()]:.2f} h")
for n, (a, b, e) in table.items():
    print(f"N={n}: lobe/jump {a:.4f}, max error/jump {b:.4f}, E error {e*1e3:.3f} meV")
print(f"N={N_FINE}: lowest d-side velocity {v_line[i_min]:.3e} cm/s,"
      f" true there {v_there:.3e} cm/s")
print(f"distance of that point from the crossing {(x_near[i_min]-XC)/h_fine:.3f} h")
print(f"mean v^2 relative excess: N=128 {ms_err[128]:.3e}, N=256 {ms_err[256]:.3e}")
print(f"tail 8-20 h, error/jump: M~N {far[1]:.2e}, M~5N {far[5]:.2e}")
for n, b in avoided.items():
    print(f"V={V_SO} eV, N={n}: max velocity error/jump {b:.3e}")
print(f"V={V_SD} eV, N=64: max velocity error/jump {hybrid_64:.3e}")
for v in (V_SO, V_SD):
    print(f"V={v} eV: kink width {2*v/(JUMP*A_NM/2):.4f} 1/nm,"
          f" mesh step equals it at N={2*np.pi*JUMP/(2*v):.0f}")
for n, npt, nst, a, b, e in res3d:
    print(f"fcc {n}^3 mesh: {npt} points, {nst} stars")
    print(f"  lobe/jump {a:.4f} (per star), {b:.4f} (per vector); s band alone {e:.1e}")
print(f"kT at 300 K {kt*1e3:.2f} meV; crossing depth/kT {abs(e_cross)/kt:.0f}")
print("all good")
```

It prints:

```
lattice constant 0.36 nm; s hopping 0.75 eV; d hopping -0.05 eV
d level -3.2 eV; crossing energy -3.000 eV
slope jump dE/dx 6.400 eV; hbar*dv 1.1520 eV nm
velocity jump 1.7502e+08 cm/s
smooth band: slope error N=16 1.297e-05 eV, N=32 3.924e-07 eV
smooth band: measured order 5.046
spline roots z1 -0.43058, z2 -0.04310; A -0.74398, B -0.25602
node 1: error/half jump SKW 0.33139, law 0.33137
node 2: error/half jump SKW -0.13844, law -0.13840
node 3: error/half jump SKW 0.05944, law 0.05941
node 4: error/half jump SKW -0.02560, law -0.02557
node 5: error/half jump SKW 0.01103, law 0.01101
measured ratio of node errors 5 and 4: -0.4309
kink offset 0.0 h: lobe/jump SKW 0.1983, spline 0.1983
kink offset 0.25 h: lobe/jump SKW 0.0113, spline 0.0113
kink offset 0.5 h: lobe/jump SKW 0.0594, spline 0.0594
kink offset 0.75 h: lobe/jump SKW 0.1288, spline 0.1288
lobe/jump over offsets: min 0.0072 at 0.30 h, max 0.1983 at 0.00 h
N=64: lobe/jump 0.1984, max error/jump 0.5000, E error 57.410 meV
N=128: lobe/jump 0.1983, max error/jump 0.5000, E error 28.701 meV
N=256: lobe/jump 0.1983, max error/jump 0.5000, E error 14.350 meV
N=512: lobe/jump 0.1983, max error/jump 0.5000, E error 7.175 meV
N=512: lowest d-side velocity -4.565e+07 cm/s, true there -1.094e+07 cm/s
distance of that point from the crossing 0.811 h
mean v^2 relative excess: N=128 7.505e-03, N=256 3.753e-03
tail 8-20 h, error/jump: M~N 3.09e-02, M~5N 4.45e-04
V=0.05 eV, N=64: max velocity error/jump 1.669e-01
V=0.05 eV, N=256: max velocity error/jump 1.919e-02
V=0.05 eV, N=1024: max velocity error/jump 1.054e-04
V=0.05 eV, N=4096: max velocity error/jump 4.642e-08
V=1.0 eV, N=64: max velocity error/jump 4.089e-05
V=0.05 eV: kink width 0.0868 1/nm, mesh step equals it at N=402
V=1.0 eV: kink width 1.7361 1/nm, mesh step equals it at N=20
fcc 12^3 mesh: 72 points, 361 stars
  lobe/jump 0.1325 (per star), 0.1312 (per vector); s band alone 1.3e-05
fcc 24^3 mesh: 413 points, 2065 stars
  lobe/jump 0.1358 (per star), 0.1357 (per vector); s band alone 2.8e-07
kT at 300 K 25.85 meV; crossing depth/kT 116
all good
```
